# Late approach to jamming in random sequential adsorption of disks

**Problem.** Equal hard disks of diameter \(d\) arrive at random points of a smooth plane, with \(k\) attempts per unit area and time. An attempt that would overlap an earlier disk is rejected. An accepted disk neither moves nor leaves. The covered fraction \(\theta\) rises until no further disk fits, at the jamming coverage \(\theta_J\).

(a) From the way the last free regions shrink, find how \(\theta_J-\theta\) depends on time at late times, including the prefactor.

(b) Compare the result with a simulation.

(c) Beads of diameter 100 nm attach slowly from water to a GaAs wafer. Estimate the times to reach 95, 97 and 99 per cent of the jamming coverage, and decide which of these estimates can be trusted.

**Solution**

**Variables and the rate equation.** Lengths are measured in units of \(d\), and time by \(\tau=kd^2t\), so that one attempt falls on each unit of area per unit of \(\tau\). Let \(n\) be the number of disks per unit area. A disk has radius 1/2 and area \(\pi/4\), so \(\theta=\pi n/4\).

A new centre must lie at least one diameter from every earlier centre. Each disk therefore forbids a circle of radius 1 to later centres. If \(\phi\) is the fraction of the plane outside all these circles, the mean rate of adsorption is

\[
\frac{dn}{d\tau}=\phi .
\]

**The area of a small target.** At late times the free area consists of small separate regions, called targets here. A typical one is enclosed by three forbidden circles. Let their centres form an acute triangle with angles \(A_1,A_2,A_3\), circumcentre \(Q\) and circumradius \(1+h\). Each circle has radius 1 and its centre is \(1+h\) from \(Q\), so its nearest point is a distance \(h\) from \(Q\). The target closes up as \(h\to0\). The triangle must be acute, since otherwise one can move from \(Q\) without approaching any of the three centres, and the region is not enclosed.

Replace each arc by its tangent at the point nearest \(Q\). The three tangents form a triangle whose inscribed circle has radius \(h\). Two sides of the triangle of centres meet at angle \(A_i\), and the opposite side subtends \(2A_i\) at \(Q\). The corresponding corner of the tangent triangle splits into two right triangles with legs \(h\) and \(h\tan A_i\). Their joint area is \(h^2\tan A_i\), and the three corners together give

\[
a\simeq c\,h^2,\qquad c=\tan A_1+\tan A_2+\tan A_3 .
\]

Because the tangent is convex between 0 and \(\pi/2\), \(c\ge 3\tan 60^\circ=3\sqrt3\).

An arc departs from its tangent by about half the square of the distance along it. That distance is of order \(h\), so for a fixed shape the relative error in \(a\) is of order \(h\). For angles of 55, 60 and 65 degrees, the area with true arcs divided by \(ch^2\) is 1.067 at \(h=0.05\), 1.012 at \(h=0.01\) and 1.001 at \(h=0.001\).

**Survival of a target.** Any two points of a small target are less than one diameter apart, so it accepts one disk and then vanishes. Attempts hit it at the rate \(a\) per unit \(\tau\), whatever its age. Its chance of surviving to a late time \(\tau\) is therefore \(e^{-a\tau}\), if its time of formation is negligible beside \(\tau\).

**The density of sizes.** The size \(h\) is the amount by which a circumradius exceeds 1. The disk positions vary continuously, and until the small targets begin to fill, nothing in their distribution singles out a circumradius of 1. I therefore assume that the number of targets formed, per unit area and per unit \(h\), tends to a finite, non-zero constant as \(h\to0\). Some small targets are lost when a larger one close by is filled and the new disk covers both. I assume that the rest also have a constant density at small \(h\), and call it \(g_0\). These assumptions make the result a scaling argument and not a proof.

Let \(\langle\ \rangle\) be the average over the shapes of small targets. Each surviving target stands for one missing disk, so

\[
n_J-n\simeq g_0\left\langle\int_0^\infty e^{-ch^2\tau}\,dh\right\rangle .
\]

The upper limit may be infinite because large targets have already been filled. With \(u=h\sqrt{c\tau}\), the integral is

\[
\frac{1}{\sqrt{c\tau}}\int_0^\infty e^{-u^2}du=\frac{\sqrt\pi}{2\sqrt{c\tau}} .
\]

Multiplication by the disk area \(\pi/4\) answers part (a):

\[
\theta_J-\theta\simeq\frac{B}{\sqrt\tau},\qquad
B=\frac{\pi}{4}\,\frac{\sqrt\pi}{2}\,g_0\,\langle c^{-1/2}\rangle .
\]

The coverage deficit falls as the inverse square root of time. Differentiating \(n_J-n=C\tau^{-1/2}\) gives \(\phi=\tfrac12C\tau^{-3/2}\), and hence a second form of the prediction:

\[
\frac{\phi\,\tau}{n_J-n}\to\frac12 .
\]

The argument also leaves out pairs of late targets so close that filling one destroys the other. Both must be small to have survived, and each size contributes roughly a factor \(\tau^{-1/2}\). The number of such pairs then falls roughly as \(\tau^{-1}\), which is of higher order.

**Two other limits.** On a line, a target of length \(h\) is hit at the rate \(h\), and \(\int_0^\infty e^{-h\tau}dh=1/\tau\): the exponent is 1. If disks can sit only on lattice sites, no target is smaller than one site. With site area \(s^2\), the slowest decay is then \(e^{-s^2\tau}\), and the power law ends in an exponential.

**Comparison with a simulation.** One run was made in a periodic square of side 224. Attempts in areas known to be covered were skipped, with the waiting times adjusted to keep the kinetics unchanged, until no free area remained. The run ended with 35059 disks, a coverage of 0.549. The scatter between runs was not determined; the large-system jamming coverage is 0.547.

| \(\tau\) | disks missing | \(\theta_J-\theta\) | \((\theta_J-\theta)\sqrt\tau\) |
|---:|---:|---:|---:|
| 10 | 5207 | 0.0815 | 0.258 |
| 100 | 1806 | 0.0283 | 0.283 |
| 1000 | 634 | 0.0099 | 0.314 |

Over two decades the deficit falls by a factor of 8.2, where a pure inverse square root would give 10. The last column drifts upward in this run, but its last entry has a counting error of 0.012, so part of the drift may be scatter. An exponent can also be drawn from the filling times themselves: if the number of missing disks falls as \(\tau^{-\alpha}\) after \(\tau_0\), the mean of \(\ln(\tau_i/\tau_0)\) is \(1/\alpha\). This gives \(\alpha=0.459\pm0.011\) for \(\tau_0=100\) and \(0.473\pm0.014\) for \(\tau_0=300\), with statistical errors only. Both lie below 1/2, the first by almost four standard errors, but they share most of their disks, and one run does not fix the size of the shortfall. At \(\tau=30\), two million random points gave \(\phi=9.6\times10^{-4}\), and the ratio \(\phi\tau/(n_J-n)\) was 0.46 instead of 0.50.

The run is thus near the predicted law but has not settled on it. A density of sizes that decreases with \(h\), as \(g_0(1-bh)\), would act in this direction. Its second term subtracts a part proportional to \(\int_0^\infty h\,e^{-ch^2\tau}dh=1/(2c\tau)\), which makes the effective exponent smaller than 1/2 at finite time. The curved sides of the targets, and targets that run together, also give corrections that fade with time. The run does not separate these causes.

The ingredients can be examined separately. For disks that arrived after \(\tau=30\), the hole each one filled was reconstructed from the earlier disks wherever three of them could be identified as enclosing it.

- **Waiting times.** For 1624 closed three-sided targets, the mean of area times waiting time was 0.97, where exponential survival gives 1.
- **Sizes.** There were 632 targets with \(h<0.01\) and 570 with \(h\) between 0.01 and 0.02. The difference is less than twice its counting error of about 35, so the density is nearly flat.

These 1202 targets give \(g_0=1202/(0.02\times224^2)=1.20\), and their shapes give \(\langle c^{-1/2}\rangle=0.369\). Hence

\[
B=0.785\times0.886\times1.20\times0.369=0.31 .
\]

The simulated \((\theta_J-\theta)\sqrt\tau\), averaged over twelve times between \(\tau=100\) and 3000, is also 0.31. The two values are not independent, because the small targets are largely the same late disks that make up the deficit, so they share the scatter of the run. In view of this and of the drift in the table, \(B\) is known to roughly 10 per cent.

**Beads on a wafer.** A sparse mask of charged polymer beads is approximately a case of this kind, provided the beads stay where they attach. The water is assumed to be well stirred, so that the bead concentration at the wafer stays constant; in still water, depletion would lengthen the times. The following inputs are rough: \(10^{12}\) beads per cm³ in water at 298 K, and an attachment velocity \(K=1000\) nm/s. The velocity is the least certain, because it depends strongly on the repulsion between bead and wafer. The attempt rate is \(k=10^{8}\) cm⁻² s⁻¹, and the unit of time is \(1/(kd^2)=100\) s. The jammed density is \(7.0\times10^{9}\) cm⁻².

To reach a fraction \(f\) of jamming, set \(B/\sqrt\tau=(1-f)\theta_J\). For \(f=0.97\),

\[
\tau=\left(\frac{0.307}{0.03\times0.549}\right)^2\approx350,\qquad t\approx3.5\times10^4\ \text{s},
\]

or nearly ten hours.

| fraction of jamming | time from the law (s) | time in the simulation (s) |
|---:|---:|---:|
| 95% | \(1.3\times10^4\) | \(1.1\times10^4\) |
| 97% | \(3.5\times10^4\) | \(3.4\times10^4\) |
| 99% | \(3.1\times10^5\) | \(3.7\times10^5\) |

Going from 97 to 99 per cent divides the deficit by three, and so multiplies the time in the law by nine. The simulated 99 per cent time rests on about 350 disks and has a counting error of about 10 per cent. All these times vary as \(1/K\), so in seconds they are only as reliable as the assumed attachment velocity.

Real beads are not all equal. The chance of survival has dropped to about \(1/e\) for targets of size \(h_*=\langle c^{-1/2}\rangle/\sqrt\tau\), and most surviving targets are smaller than this. The cutoff \(h_*\) is 3.3 nm at the 95 per cent time, 2.0 nm at 97 per cent and 0.66 nm at 99 per cent. The centres of two touching beads are half the sum of their diameters apart. A standard deviation of 2 nm in diameter therefore shifts the contact distance of an arriving bead, and with it \(h\), by only \(\sigma=1\) nm.

While \(h\) is well above \(\sigma\), the open area averaged over arriving beads is \(c(h^2+\sigma^2)\), because the shifts average to zero but their squares do not. The extra term multiplies the number of surviving targets by \(e^{-c\tau\sigma^2}\). Count the missing beads against the jammed density of equal beads. Their number is then lowered by a fraction of about \(c\tau\sigma^2\), the square of \(\sigma/h_*\): about a tenth at the 95 per cent time and about a quarter at the 97 per cent time. In this count, the changes from targets with \(h\) just above and just below zero cancel to this order. The covered area gains less, because tight targets favour the smaller beads. Unequal beads also saturate at a higher density, since holes with \(h<0\) stay open to small beads; against that limit the deficit is larger, at first order in \(\sigma/h_*\). The times here refer to the equal-bead limit. At 99 per cent even the cutoff \(h_*\) is smaller than \(\sigma\), and the law no longer holds. For a given attachment velocity, and under the conditions stated above, the 95 per cent estimate can thus be trusted to within a few tens of per cent, the 97 per cent estimate is rough, and the 99 per cent estimate should not be used.

The cutoff \(h_*\) equals \(\sigma\) near \(1.4\times10^5\) s. The softness of the repulsion also blurs the contact distance. With the screening length, 0.96 nm in 0.1 mol/L salt, as a rough measure of this blur, the same comparison gives \(1.5\times10^5\) s, so softness matters about as early as the spread of diameters. The two blurs add as variances, which raises the corrections above to roughly 15 and 40 per cent. If the surface lattice were to fix the attachment sites, \(h_*\) would reach the 0.40 nm surface cell of GaAs at \(8.5\times10^5\) s, when a target of that size still holds about seven sites; the exponential ending, \(s^2\tau\approx1\), would come near \(6\times10^6\) s.

Repulsion also enlarges the exclusion distance. If it is 50 \(k_BT\) at contact and decays over the screening length, it drops to \(k_BT\) at \(0.96\ln50=3.8\) nm. An exclusion distance 3.8 per cent larger lowers the jammed density by about 7 per cent.

**When diffusion controls entry.** A bead reaches a target through the channel between its neighbours. When its centre is a height \(z\) above the centres of the adsorbed beads, the forbidden radius is \(\sqrt{d^2-z^2}\simeq d-z^2/2d\), so the open area is about \(c(h+z^2/2d)^2\), with \(h\) now a length. For bead diffusivity \(D\), the resistance of this narrow channel is

\[
\frac1D\int_0^\infty\frac{dz}{c\,(h+z^2/2d)^2}=\frac{\pi\sqrt{2dh}}{4D\,c\,h^2},
\]

by the substitution \(z=\sqrt{2dh}\,u\) and \(\int_0^\infty du/(1+u^2)^2=\pi/4\). If this resistance dominates and \(D\) is constant, the filling rate varies as \(h^{3/2}\) and the same integral over sizes gives \(t^{-2/3}\). Attachment itself has the resistance \(1/(Kch^2)\). The ratio of the two, \(\pi K\sqrt{2dh}/4D\), is about 0.003 for \(h=2\) nm and the bulk value \(D=4.9\times10^{-8}\) cm²/s. In water the height \(z\) is also the gap to the wafer, where motion towards the wall is slowed roughly in proportion to \(z\) over the bead radius. This raises the ratio about tenfold, to a few per cent, and moves the exponent of the diffusion-controlled case from 2/3 towards 1/2. Slow attachment thus keeps the filling rate proportional to the target area, as the inverse square root requires.
